\section*{Errors of fitted Arrhenius parameters and the statistical compensation line}

\textbf{Premises and notation.} Rate constants $k_i$ are measured at $n$ temperatures $T_i$, at least two of them different. Set $x_i=1/T_i$ and $y_i=\ln k_i$, where $k_i$ and the prefactor $A$ stand for their numerical values in s$^{-1}$. The Arrhenius law with measuring errors $e_i$ reads
\begin{equation}
y_i=a-b\,x_i+e_i,\qquad a=\ln A,\qquad b=E/R .
\end{equation}
The temperatures are free of error. The $e_i$ are uncorrelated, with mean zero and common standard deviation $s$. Angle brackets denote the average over the $n$ points, a hat marks a least-squares estimate, and $\delta$ means estimate minus true value. Further,
\begin{equation}
S=\sum_i (x_i-\langle x\rangle)^2=n\left(\langle x^2\rangle-\langle x\rangle^2\right),\qquad T_{\mathrm{hm}}=\frac{1}{\langle x\rangle},
\end{equation}
so $T_{\mathrm{hm}}$ is the harmonic mean of the temperatures.

\subsection*{Problem 1: errors of the estimates}
Find $\hat a$ and $\hat b$ from an unweighted fit, and express their errors through the $e_i$.

\textbf{Solution.} The fit minimises $\sum_i (y_i-a+b x_i)^2$. Setting the derivative with respect to $a$ to zero gives $\hat a=\langle y\rangle+\hat b\langle x\rangle$. With this inserted, the derivative with respect to $b$ gives
\begin{equation}
\sum_i x_i\left[(y_i-\langle y\rangle)+\hat b\,(x_i-\langle x\rangle)\right]=0 .
\end{equation}
The square brackets sum to zero, so the factor $x_i$ may be replaced by $x_i-\langle x\rangle$. Hence
\begin{equation}
\hat b=-\frac{1}{S}\sum_i (x_i-\langle x\rangle)\,y_i .
\end{equation}
Inserting the model for $y_i$ yields
\begin{equation}
\delta b=-\frac{1}{S}\sum_i (x_i-\langle x\rangle)\,e_i,\qquad
\delta a=\langle e\rangle+\langle x\rangle\,\delta b .
\end{equation}
The error of the intercept thus consists of the mean measuring error and a part proportional to the error of the slope.

\subsection*{Problem 2: standard deviations and correlation}
Derive $s(E)$, $s(\ln A)$ and the correlation coefficient $\rho$ of the errors of $\ln A$ and $E$.

\textbf{Solution.} Because the $e_i$ are uncorrelated with equal variance,
\begin{equation}
\mathrm{Var}(\delta b)=\frac{s^2}{S},\qquad
\mathrm{Cov}(\langle e\rangle,\delta b)=-\frac{s^2}{nS}\sum_i(x_i-\langle x\rangle)=0 .
\end{equation}
The two parts of $\delta a$ are therefore uncorrelated, and
\begin{equation}
\mathrm{Var}(\delta a)=\frac{s^2}{n}+\frac{\langle x\rangle^2s^2}{S}=\frac{s^2\langle x^2\rangle}{S},\qquad
\mathrm{Cov}(\delta a,\delta b)=\frac{\langle x\rangle s^2}{S}.
\end{equation}
With $\delta E=R\,\delta b$ this becomes
\begin{equation}
s(E)=\frac{R\,s}{\sqrt S},\qquad
s(\ln A)=s\sqrt{\frac{\langle x^2\rangle}{S}},\qquad
\rho=\frac{\langle x\rangle}{\sqrt{\langle x^2\rangle}} .
\end{equation}
The correlation coefficient depends on the chosen temperatures and not on $s$.

\subsection*{Problem 3: the compensation line}
Find the slope $m$ of the linear regression of $\delta\ln A$ on $\delta E$, and the scatter about that line.

\textbf{Solution.} The regression slope minimises
\begin{equation}
\mathrm{Var}(\delta\ln A-m\,\delta E)=\mathrm{Var}(\delta \ln A)-2m\,\mathrm{Cov}(\delta\ln A,\delta E)+m^2\,\mathrm{Var}(\delta E).
\end{equation}
Setting the derivative with respect to $m$ to zero gives
\begin{equation}
m=\frac{\mathrm{Cov}(\delta\ln A,\delta E)}{\mathrm{Var}(\delta E)}
=\frac{R\langle x\rangle s^2/S}{R^2s^2/S}=\frac{1}{R\,T_{\mathrm{hm}}} .
\end{equation}
By Problem 1 the remainder is the mean measuring error:
\begin{equation}
\delta\ln A=\frac{\delta E}{R\,T_{\mathrm{hm}}}+\langle e\rangle,\qquad s(\langle e\rangle)=\frac{s}{\sqrt n}.
\end{equation}
This is the statistical compensation line of Krug and Exner. Repeated fits to one and the same pair $(E,\ln A)$ scatter about a line of slope $1/(RT_{\mathrm{hm}})$ through the true point, although no true parameter varies.

\subsection*{Problem 4: a pair of parameters with uncorrelated errors}
Replace the Arrhenius law by the Eyring equation with transmission coefficient 1 and temperature-independent $\Delta H^{\ddagger}$ and $\Delta S^{\ddagger}$. Show that the estimates of $\Delta H^{\ddagger}$ and $\Delta G^{\ddagger}(T_{\mathrm{hm}})$ are uncorrelated.

\textbf{Solution.} The fitted quantity is now
\begin{equation}
z_i=\ln\frac{h k_i}{k_{\mathrm B}T_i}=\frac{\Delta S^{\ddagger}}{R}-\frac{\Delta H^{\ddagger}}{R}\,x_i+e_i .
\end{equation}
The errors $e_i$ are the same as before, since $T_i$ is free of error. Problem 1 applies with $a=\Delta S^{\ddagger}/R$ and $b=\Delta H^{\ddagger}/R$, so
\begin{equation}
\delta\Delta S^{\ddagger}=R\langle e\rangle+\frac{\delta\Delta H^{\ddagger}}{T_{\mathrm{hm}}} .
\end{equation}
From $\Delta G^{\ddagger}(T)=\Delta H^{\ddagger}-T\Delta S^{\ddagger}$ it follows that
\begin{equation}
\delta\Delta G^{\ddagger}(T)=\left(1-\frac{T}{T_{\mathrm{hm}}}\right)\delta\Delta H^{\ddagger}-RT\langle e\rangle .
\end{equation}
Since $\langle e\rangle$ and $\delta\Delta H^{\ddagger}$ are uncorrelated,
\begin{equation}
\mathrm{Cov}\left(\delta\Delta H^{\ddagger},\delta\Delta G^{\ddagger}(T)\right)=\left(1-\frac{T}{T_{\mathrm{hm}}}\right)\frac{R^2s^2}{S} .
\end{equation}
The covariance vanishes at $T=T_{\mathrm{hm}}$, where $s(\Delta G^{\ddagger})=RT_{\mathrm{hm}}s/\sqrt n$. It is positive below $T_{\mathrm{hm}}$ and negative above.

\subsection*{Problem 5: CO oxidation on platinum films}
Model platinum film catalysts on oxidised silicon wafers oxidise CO at fixed partial pressures of CO and O$_2$. The turnover rate per site serves as the effective rate constant $k$, so $E$ and $A$ are apparent parameters. Each film is measured once at 450, 460, 470, 480, 490 and 500~K. The standard deviation of $\ln k$ is assumed to be $s=$ 0.1. Evaluate the results of Problems 2 to 4.

\textbf{Solution.} With $n=6$ the sum of squares $S$ is 3.46 × 10⁻⁸~K$^{-2}$, and the formulas give:

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Unit\\ \hline
$T_{\mathrm{hm}}$ & 474.4 & K\\
$\rho$ & 0.99935 & \\
$s(E)$ & 4.47 & kJ/mol\\
$s(\ln A)$ & 1.13 & \\
$1/(RT_{\mathrm{hm}})$ & 0.254 & mol/kJ\\
$s/\sqrt n$ & 0.0408 & \\
$s(\Delta G^{\ddagger}(T_{\mathrm{hm}}))$ & 0.161 & kJ/mol
\end{tabular}
\end{center}

If $E$ comes out too high by one standard deviation, the line raises $\ln A$ by 1.13. The scatter about the line is 0.0408. In the Eyring fit, $s(\Delta H^{\ddagger})$ equals the tabulated $s(E)$, because both are $Rs/\sqrt S$.

\subsection*{Problem 6: do the films differ?}
Separate fits to three such model films gave these illustrative readings:

\begin{center}
\begin{tabular}{lll}
Film & $E$ (kJ/mol) & $\ln A$\\ \hline
P & 92.0 & 22.40\\
Q & 104.0 & 25.50\\
W & 98.0 & 24.20
\end{tabular}
\end{center}

Take the errors as normally distributed and independent between films. Test Q against P and W against P, each comparison on its own, at the significance level 0.05. The null hypothesis is that both films have the same true $E$ and $\ln A$.

\textbf{Solution.} Let $D_E$ and $D_A$ be the differences of $E$ and $\ln A$ from film P. Under the null hypothesis they are differences of two independent fitting errors, which doubles all variances. By Problem 3, $D_E$ and the distance from the line,
\begin{equation}
d=D_A-\frac{D_E}{RT_{\mathrm{hm}}},
\end{equation}
are uncorrelated. Being jointly normal, they are independent. Their variances are $2s(E)^2$ and $2s^2/n$, so
\begin{equation}
X=\frac{D_E^2}{2\,s(E)^2}+\frac{n\,d^2}{2\,s^2}
\end{equation}
is the sum of the squares of two independent standard normal variables. Integration of their joint density in polar coordinates gives
\begin{equation}
P(X>c)=\int_{\sqrt c}^{\infty} r\,e^{-r^2/2}\,dr=e^{-c/2}.
\end{equation}
The critical value is minus twice the logarithm of the significance level, which is 5.99.

\textit{Film Q.} The difference in $E$ is 12.0~kJ/mol, for which the line predicts a difference in $\ln A$ of 3.04. The readings give 3.10, so $d=$ 0.0576 and $X=$ 4.60. This lies below the critical value, and the null hypothesis is not rejected. The joint rise of $E$ and $\ln A$ is compatible with fitting error and gives no evidence of a compensation effect in the true parameters.

\textit{Film W.} The difference in $E$ is 6.00~kJ/mol, half that of film Q. The line predicts 1.52, whereas the readings give 1.80. Hence $d=$ 0.279 and $X=$ 24.2, above the critical value, and the null hypothesis is rejected. The distance $d$ is the difference of the fitted $\ln k$ at $T_{\mathrm{hm}}$. Film W is thus distinguished from P by its higher fitted rate at the harmonic mean temperature, even though its $E$ lies closer to that of P than the $E$ of film Q does.